# Appendix: Body and gate parameters of a thin undoped double-gate MOSFET from its transconductance-change threshold

The transconductance-change threshold $V_t$ of a transistor is the gate voltage at which $\mathrm{d}g_m/\mathrm{d}V_g$ has its maximum at small drain voltage. In a thin undoped body the mobile charge at this point is fixed by the gate capacitance and the temperature. Four readings taken there therefore yield the oxide capacitance, the mobility and the work-function difference, and leave one relation over as a test of the model.

## 1. Readings

The device is an n-channel silicon double-gate transistor with body thickness $t$ = 8 nm at $T$ = 150 K. Its two gates are identical and tied together. The channel width is $W$ = 100 µm, the length is $L$ = 10 µm and the drain voltage is $V_d$ = 0.2 mV. These five values are taken as free of error.

The readings below were made for this exercise. $V_*$ is the voltage at which the maximum of $\mathrm{d}g_m/\mathrm{d}V_g$ was located, and the other three quantities were read at $V_*$. The capacitance $C_g$ is the derivative of the total gate charge per unit channel area with respect to $V_g$, taken at zero drain voltage.

| Reading | Value | Standard uncertainty |
|---|---|---|
| $V_*$ | 0.554 V | 1 mV |
| $I_d$ | 1.57 nA | 1 % |
| $g_m$ | 79.1 nA/V | 3 % |
| $C_g$ | 67.2 nF/cm² | 1 % |

The four errors are taken as independent, with zero mean. To be inferred are the oxide capacitance per unit area of one gate, $C_{ox}$, the mobility $\mu$, and the difference $\Delta\phi$ between the work function of the gate and that of the intrinsic body, divided by the elementary charge $q$.

## 2. Charge and gate voltage

**Premises.** The electrons obey classical Boltzmann statistics, and holes, dopants, oxide charge and interface traps are left out. The field along the channel is small compared with the field across it. The mobility does not depend on $V_g$.

Let $v=kT/q$, which is 12.9 mV here. The potential $\psi$ is measured so that at the source end the electron density is $n=n_i e^{\psi/v}$, with $n_i$ the intrinsic density. $Q$ is the magnitude of the electron charge per unit channel area, integrated over the whole thickness. Each gate carries half of the countercharge, so with $\psi_s$ the potential at the body surfaces,

$$C_{ox}(V_g-\Delta\phi-\psi_s)=\frac{Q}{2}.$$

With $y$ measured from the mid-plane and $\varepsilon$ the permittivity of the body, Poisson's equation is $\psi''=(q n_i/\varepsilon)e^{\psi/v}$. Its symmetric solution is

$$\psi(y)=\psi_0-2v\ln\cos\frac{2\beta y}{t},\qquad \beta^2=\frac{q n_i t^2}{8\varepsilon v}\,e^{\psi_0/v}.$$

The field at the two surfaces gives the charge,

$$Q=2\varepsilon\,\psi'(t/2)=\frac{8\varepsilon v}{t}\,\beta\tan\beta .$$

Eliminating $\psi_0$ from $\psi_s=\psi_0-2v\ln\cos\beta$ leads to

$$\psi_s=v\ln\frac{Q}{q n_i t}+v\ln\frac{2\beta}{\sin 2\beta}.$$

For small $\beta$ the last logarithm is $2\beta^2/3$, and $\beta^2=Qt/(8\varepsilon v)$ to the same order. The last term is then $Qt/(12\varepsilon)$. It is linear in $Q$, like the voltage across the oxide, so the two combine into a single effective capacitance $C$:

$$V_g-\Delta\phi=v\ln\frac{Q}{q n_i t}+\frac{Q}{2C},\qquad \frac1C=\frac1{C_{ox}}+\frac{t}{6\varepsilon}.$$

In the limit $\varepsilon/t\gg C_{ox}$, $C$ becomes $C_{ox}$. With $u=Q/(2Cv)$ the relation reads

$$\frac{V_g-\Delta\phi}{v}=\ln\frac{2Cv}{q n_i t}+\ln u+u .$$

Its solution is $u=W_0(e^{s})$, where $W_0$ is the principal branch of the Lambert function and $s=(V_g-\Delta\phi)/v-\ln[2Cv/(q n_i t)]$.

## 3. The threshold

Differentiating the last relation gives $\mathrm{d}u/\mathrm{d}V_g=u/[v(1+u)]$. The gate capacitance and its slope are therefore

$$C_g=\frac{\mathrm{d}Q}{\mathrm{d}V_g}=2C\,\frac{u}{1+u},\qquad \frac{\mathrm{d}^2Q}{\mathrm{d}V_g^2}=\frac{2C}{v}\,\frac{u}{(1+u)^3}.$$

At small $V_d$ the current is $I_d=\mu(W/L)QV_d$. Hence $\mathrm{d}g_m/\mathrm{d}V_g$ is proportional to $\mathrm{d}^2Q/\mathrm{d}V_g^2$. Since

$$\frac{\mathrm{d}}{\mathrm{d}u}\frac{u}{(1+u)^3}=\frac{1-2u}{(1+u)^4}$$

changes sign from plus to minus at $u=1/2$, and $u$ rises monotonically with $V_g$, the maximum lies at $Q=Cv$. The threshold is

$$V_t=\Delta\phi+v\left[\ln\frac{Cv}{q n_i t}+\frac12\right].$$

At this point

$$C_g=\frac{2C}{3},\qquad I_d=\mu\frac{W}{L}\,C v V_d,\qquad \frac{g_m}{I_d}=\frac{1}{v(1+u)}=\frac{2}{3v}.$$

A finite drain voltage enters through the average of $Q(V_g-V)$ over $0<V<V_d$. To first order in $V_d$ this average is $Q(V_g-V_d/2)$. The maximum then moves up by $V_d/2$, which is 0.100 mV here. This shift is less than a fifth of the uncertainty of $V_*$ and is left out.

## 4. Inversion

**Test of the model.** The ratio $g_m/I_d$ contains none of the unknown parameters. The readings give

$$r=\frac{v g_m}{I_d},$$

with the value 0.651, against the predicted $2/3$. Section 5 shows that the difference is smaller than its standard uncertainty.

**Capacitance.** From $C=3C_g/2$ one obtains $C$ = 101 nF/cm². For the body correction, the relative permittivity of silicon is set to 11.7, a compiled value (Ioffe Institute, 300 K) that is assumed to hold at 150 K. Then

$$C_{ox}=\left(\frac1C-\frac{t}{6\varepsilon}\right)^{-1}$$

is 102 nF/cm². The ratio $\varepsilon/(tC_{ox})$ is 12.7, as the thin-body premise requires.

**Mobility.** The current at threshold gives

$$\mu=\frac{I_dL}{W C v V_d}=\frac{2I_dL}{3W C_g v V_d},$$

which is 602 cm²/(V s).

**Work-function difference.** This step needs the intrinsic density, for which the model value $n_i$ = 0.2 cm⁻³ is assumed. Solving the threshold formula for $\Delta\phi$ yields

$$\Delta\phi=V_*-v\left[\ln\frac{3C_g v}{2q n_i t}+\frac12\right].$$

The bracket equals 39.0, and $\Delta\phi$ = 50.3 mV.

The small-$\beta$ step can now be checked with these parameters. Maximising $\mathrm{d}^2Q/\mathrm{d}V_g^2$ numerically with the full function of $\beta$ gives a threshold that differs from the formula by less than a hundredth of the uncertainty of $V_*$.

## 5. How the errors carry through

Let the maximum be misplaced by $\delta=V_*-V_t$, and let $e_I$, $e_g$ and $e_C$ be the relative reading errors of $I_d$, $g_m$ and $C_g$. A misplaced maximum has a second effect: the other quantities are then read at the wrong voltage. Their logarithmic slopes at $u=1/2$ are

$$\frac{\mathrm{d}\ln I_d}{\mathrm{d}V_g}=\frac{1}{v(1+u)}=\frac{2}{3v},\qquad \frac{\mathrm{d}\ln C_g}{\mathrm{d}V_g}=\frac{1}{v(1+u)^2}=\frac{4}{9v}.$$

The inferred capacitance thus has the relative error, to first order,

$$\frac{\delta C}{C}=e_C+\frac49\,\frac{\delta}{v}.$$

The mobility is proportional to $I_d/C_g$, so part of the misplacement cancels:

$$\frac{\delta\mu}{\mu}=e_I-e_C+\left(\frac23-\frac49\right)\frac{\delta}{v}=e_I-e_C+\frac29\,\frac{\delta}{v}.$$

In $\Delta\phi$ the error $\delta$ enters directly through $V_*$, and with the opposite sign through $\ln C_g$:

$$\delta(\Delta\phi)=\delta-v\,\frac{\delta C}{C}=\frac59\,\delta-v\,e_C .$$

With independent errors of standard deviations $\sigma_V$, $\sigma_I$, $\sigma_g$ and $\sigma_C$, the last three relative, the variances are

$$\sigma^2_{\ln C}=\sigma_C^2+\left(\frac{4\sigma_V}{9v}\right)^2,$$

$$\sigma^2_{\ln\mu}=\sigma_I^2+\sigma_C^2+\left(\frac{2\sigma_V}{9v}\right)^2,$$

$$\sigma^2_{\Delta\phi}=\left(\frac{5\sigma_V}{9}\right)^2+v^2\sigma_C^2 .$$

Because $\delta(1/C_{ox})=\delta(1/C)$ at fixed $t/\varepsilon$, the relative error of $C_{ox}$ is that of $C$ multiplied by $C_{ox}/C$.

| Parameter | Inferred value | Standard uncertainty from the readings |
|---|---|---|
| $C_{ox}$ | 102.1 nF/cm² | 3.7 nF/cm² |
| $\mu$ | 602 cm²/(V s) | 13 cm²/(V s) |
| $\Delta\phi$ | 50.3 mV | 0.6 mV |

The relative uncertainty of $C$ is 3.6 %, of which the misplacement alone contributes 3.4 %. The voltage error therefore outweighs the reading error of the capacitance itself.

If $V_*$ and $C$ were treated as independent in the formula for $\Delta\phi$, the uncertainty would come out as 1.1 mV. This exceeds the value in the table, because it drops the covariance produced by the common error $\delta$.

**Error of the test ratio.** From $r=1/(1+u)$ follows $\mathrm{d}r/\mathrm{d}V_g=-u/[v(1+u)^3]$, which is $-4/(27v)$ at threshold. Hence

$$\delta r=\frac23(e_g-e_I)-\frac{4}{27}\,\frac{\delta}{v}.$$

The standard uncertainty of $r$ is 0.024, while $r$ differs from $2/3$ by 0.015. The readings are consistent with the model at this level.

The same slope would allow $r$ to locate the threshold. The standard uncertainty of that location would be

$$\frac{9v}{2}\sqrt{\sigma_g^2+\sigma_I^2},$$

or 1.8 mV, which is larger than $\sigma_V$. The ratio is used here as a test and not as a further fitted reading.

**Dependence on the assumed density.** The formula for $\Delta\phi$ contains $+v\ln n_i$. Doubling the assumed $n_i$ raises $\Delta\phi$ by $v\ln2$, or 8.96 mV, and leaves all four model readings unchanged when $C$ and $\mu$ are kept. This shift is larger than the uncertainty from the readings. The data at one temperature thus determine the combination $\Delta\phi-v\ln n_i$, and the separate value of $\Delta\phi$ is conditional on $n_i$. The values of $C_{ox}$ and $\mu$ do not depend on that assumption.